How a Coarse Lattice Misstates Tunnelling Through a Thin Barrier

**Problem**

An electron of effective mass 0.2 electron masses meets a flat barrier 3 nm thick. The top of the barrier lies 1 eV above the electron's energy. A device simulator solves the one-dimensional Schrödinger equation with the standard three-point difference formula on a uniform lattice of spacing 0.25 nm, so that 12 lattice sites carry the barrier potential.

(a) By what percentage, and in which direction, does the lattice misstate the exponential tunnelling factor?

(b) What spacing keeps this error below 1 percent?

(c) Is the error of the full transmission probability the same?

The algebra uses atomic units, in which ħ and the electron mass are 1. Numbers are in eV and nm. The mass m is the same everywhere, V is the barrier potential, E the electron's energy, Δ = V − E the height that counts, d the thickness and a the spacing. Inside the barrier the wave function falls as exp(−κx), and the exponential tunnelling factor is the square of its fall across the barrier:

D = exp(−2κd).

**A tempting solution**

Expand ψ(x + a) and ψ(x − a) in powers of a and add them. The odd powers cancel, which leaves

[ψ(x + a) − 2ψ(x) + ψ(x − a)]/a² = ψ″ + (a²/12)ψ⁗ + … .

For an exponential, ψ″ = κ²ψ and ψ⁗ = κ⁴ψ, so the relative error of the second derivative is κ²a²/12. With κa = 0.573 this is 0.328/12, or 2.7 percent. The second derivative fixes κ², so κ itself is wrong by half as much, about 1.4 percent. The tunnelling factor is the square of an amplitude, which doubles the error again. The lattice therefore misstates the tunnelling factor by about 2.7 percent, and the grid is good enough.

**Where it fails**

The estimate of κ is sound. The fault is in the last step, which passes the relative error of κ on to the amplitude unchanged, as if the amplitude were proportional to κ. It is not: κ stands in an exponent. Differentiating ln D = −2κd at fixed d gives

δD/D = −2d δκ = −(2κd)(δκ/κ).

The relative error of κ is multiplied by the whole exponent 2κd, not by 2. Here the exponent is 13.7, so an error of little more than 1 percent in κ becomes an error of nearly 20 percent in D. The minus sign shows that too small a κ gives too large a D. Since the change is no longer tiny, the correct solution compares the two exponentials directly.

**The decay constant in the continuum and on the lattice**

The continuum equation in the barrier is −ψ″/(2m) + Vψ = Eψ. Moving E to the left and multiplying by 2m gives

ψ″ = 2mΔψ = κ²ψ, κ = √(2mΔ).

On the lattice, ψ″ is replaced by the second difference. With ψⱼ the value at site j,

ψⱼ₊₁ − 2ψⱼ + ψⱼ₋₁ = κ²a²ψⱼ.

The coefficients do not depend on j, so the solutions are again exponentials. Insert ψⱼ = exp(−qj) and divide by exp(−qj):

exp(−q) − 2 + exp(q) = κ²a²,

2(cosh q − 1) = κ²a².

The identity cosh q − 1 = 2 sinh²(q/2) turns this into 4 sinh²(q/2) = κ²a². The positive root is sinh(q/2) = κa/2. Since q is the decay per site, the decay per unit length is

κ_lat = q/a = (2/a) asinh(κa/2).

The direction of the error can be read from the power series

2(cosh q − 1) = q² + q⁴/12 + … ,

in which every term is positive. Hence κ²a² > q², and κ_lat < κ at any spacing. In words, the second difference of an exponential is larger than a² times its second derivative. A gentler exponential is then enough to balance the given barrier height, and the lattice wave penetrates too easily.

**Numbers for part (a)**

The natural energy of the lattice is the hopping energy t = 1/(2ma²), which is 3.048 eV here. It gives κa without further unit conversion, because κ²a² = 2mΔa² = Δ/t:

κa = √(1/3.048) = 0.5728.

Dividing by the spacing gives κ = 2.291 per nm, or 0.2291 per ångström. The lattice value is

κ_lat = (2/0.25) asinh(0.2864) = 2.261 per nm,

or 0.2261 per ångström, which is 1.32 percent below κ. The two exponents are

2κd = 13.747, 2κ_lat d = 13.566.

Their difference is 0.1813, so

D_lat/D = exp(0.1813) = 1.199.

The factor itself is 1.07 × 10⁻⁶ in the continuum and 1.28 × 10⁻⁶ on the lattice. The lattice overestimates the exponential tunnelling factor by about 20 percent of its continuum value.

**How the error scales, and part (b)**

Call the logarithm of the ratio the log error,

L = ln(D_lat/D) = 2d(κ − κ_lat).

With y = κa/2 and asinh y = y − y³/6 + 3y⁵/40 − … ,

κ_lat = (2/a)(y − y³/6 + 3y⁵/40 − …) = κ − κ³a²/24 + 3κ⁵a⁴/640 − … ,

and therefore

L = κ³a²d/12 − 3κ⁵a⁴d/320 + … .

The first term is 0.188, against the full value 0.181. It is also an upper bound. To see this, compare slopes. The slope of asinh y is (1 + y²)^(−1/2). As a function of y² this is convex, so it lies above its tangent at zero, 1 − y²/2. Integrating from 0 to y gives asinh y > y − y³/6, and hence L < κ³a²d/12 at any spacing.

At fixed spacing, L is proportional to d and, to leading order, to (mΔ)^(3/2). The relative error of κ does not depend on d at all, which is why looking at κ alone is misleading. For a barrier twice as thick the ratio D_lat/D is squared, and the overestimate rises from 20 to 44 percent, although the wave function is no worse resolved per nanometre.

At fixed thickness, halving the spacing should divide L by about 4. Solving the lattice equations directly for the decaying wave gives:

a = 0.5 nm: L = 0.658, overestimate 93 percent
a = 0.25 nm: L = 0.181, overestimate 20 percent
a = 0.125 nm: L = 0.0466, overestimate 4.8 percent
a = 0.0625 nm: L = 0.0117, overestimate 1.2 percent

The last halving divides L by 3.97. At the coarsest spacing the percentage is much larger than the log error suggests, because exp(L) − 1 is close to L for small L alone.

The upper bound gives a safe rule for the grid. If D_lat/D is to stay below 1 + ε, it suffices that κ³a²d/12 ≤ ln(1 + ε), or

a ≤ √[12 ln(1 + ε)/(κ³d)].

For ε = 0.01 this is 0.0575 nm. The thickness must hold a whole number of cells, and 53 is the smallest number that respects the bound. It gives an overestimate of 0.97 percent. The rule holds for a flat barrier, a uniform mass and the three-point formula, and it covers the exponential factor only.

The opposite limit shows how a very coarse lattice fails. For κa ≫ 1, asinh y approaches ln(2y), so q approaches 2 ln(κa), and the amplitude falls per site by

exp(−q) ≈ 1/(κa)² = t/Δ.

With N = d/a barrier sites, D_lat ≈ (t/Δ)^(2N), provided Δ/t is also much larger than 4N, so that the small error per site does not build up. At a fixed number of sites the exponential dependence on √Δ has turned into a power law. Such a lattice gives the wrong dependence on barrier height, not merely a wrong number.

**The full transmission: part (c)**

The transmission probability T also contains a factor for entering and leaving the barrier. Let the electron have kinetic energy K and wave number k = √(2mK) on both sides. On the lattice a travelling wave is exp(iθj). Inserting it in the difference equation outside the barrier gives

2(1 − cos θ) = k²a².

Number the barrier sites 1 to N. The difference equation at site 0 still has the outside potential, and it involves ψ₁. The outside solution on the left is therefore valid up to site 1. In the same way, the equation at site 1 involves ψ₀, so the barrier solution is valid down to site 0. Both forms must agree at sites 0 and 1, and by the same argument at sites N and N + 1. The three forms are

left: exp(iθj) + r exp(−iθj),
barrier: A exp(−qj) + B exp(qj),
right: τ exp[iθ(j − N)].

For a thick barrier, B can be neglected at the entrance, where it is smaller than A by a factor of order exp(−2qN), about 10⁻⁶ here. The two entrance conditions are then

1 + r = A,
exp(iθ) + r exp(−iθ) = A exp(−q).

Insert r = A − 1 in the second and use exp(iθ) − exp(−iθ) = 2i sin θ:

A = 2i sin θ/[exp(−q) − exp(−iθ)].

At the exit B must be kept, because its exponential has grown:

τ = A exp(−qN) + B exp(qN),
τ exp(iθ) = A exp[−q(N + 1)] + B exp[q(N + 1)].

Multiply the first by exp(q) and subtract the second. B drops out:

τ[exp(q) − exp(iθ)] = 2A sinh q exp(−qN).

The squared moduli of the two brackets are

|exp(−q) − exp(−iθ)|² = 2 exp(−q)(cosh q − cos θ),
|exp(q) − exp(iθ)|² = 2 exp(q)(cosh q − cos θ).

In their product exp(−q) and exp(q) cancel. With equal leads on both sides T_lat = |τ|², so

T_lat = 4 sin²θ sinh²q exp(−2qN)/(cosh q − cos θ)².

The exponent contains exactly N cells, so the thickness represented by N barrier sites is Na. It remains to express the prefactor through k and κ. The two lattice relations give

cosh q − cos θ = (κ² + k²)a²/2,

sinh²q = (cosh q − 1)(cosh q + 1) = κ²a²(1 + κ²a²/4),

sin²θ = (1 − cos θ)(1 + cos θ) = k²a²(1 − k²a²/4).

Substitution gives

T_lat = [16k²κ²/(k² + κ²)²](1 + κ²a²/4)(1 − k²a²/4)D_lat.

For a → 0 at fixed d this becomes the continuum result T = [16k²κ²/(k² + κ²)²]D. The ratio is

T_lat/T = (D_lat/D)(1 + κ²a²/4)(1 − k²a²/4).

Take K = 0.1 eV. Then κ²a²/4 = 1/(4 × 3.048) = 0.0820 and k²a²/4 = 0.1/(4 × 3.048) = 0.0082, so

T_lat/T = 1.1988 × 1.0820 × 0.9918 = 1.286.

Direct solutions, by wave matching in the continuum and by the linear equations of the lattice with open ends, give T = 1.416 × 10⁻⁶ and T_lat = 1.822 × 10⁻⁶, with the same ratio. The answer to part (c) is no: at this kinetic energy the full transmission is overestimated by about 29 percent. The 20 percent belongs to the exponential factor alone. The 29 percent also depends on how the interfaces are put on the grid: with 11 full sites and two end sites carrying the mean of the inside and outside potentials, which represents the same 3 nm, the overestimate at this energy is 12 percent. The last bracket makes the overestimate fall as K rises, and near K = 0.9 eV the two errors happen to coincide.

The count of sites matters more than either figure. One barrier site too few multiplies the transmission by 3.10, and one too many multiplies it by 0.323. These are exp(2q) and exp(−2q). A thickness of 12 cells has 13 grid points if both ends are counted, and giving all 13 the barrier potential makes the barrier 3.25 nm thick.

**A tilted barrier**

A field changes the height along the path. Suppose Δ falls linearly from 1 eV at the entrance to 0.4 eV at the exit, a drop of 0.6 eV over 3 nm, or 2 MV/cm. If κ changes little over one decay length, the exponent 2κd becomes 2∫κ dx, and the same replacement holds for κ_lat. The condition is that |dκ/dx|/κ² be small. It is 0.04 at the entrance and 0.17 at the exit, so the approximation is fair but not fine.

Let u be Δ in units of its entrance value. Because u is linear in x, the average over x is an average over u from 0.4 to 1. Since κ goes as √u, the exponent is multiplied by

(1/0.6)∫√u du = (2/3)(1 − 0.4^(3/2))/0.6 = 0.830.

It drops from 13.75 to 11.41, and the exponential factor rises by exp(2.34), or 10.3 times. The leading log error goes as κ³, hence as u^(3/2), and is multiplied by

(1/0.6)∫u^(3/2) du = (2/5)(1 − 0.4^(5/2))/0.6 = 0.599.

This gives 0.188 × 0.599 = 0.113, or 12 percent. With the full κ_lat in the integral the overestimate is 11.6 percent. The error falls because the barrier is now lower everywhere beyond the entrance. It falls by a larger factor than the exponent because it goes as κ³ and not as κ.

The full transmission was also computed on the lattice, with kinetic energy 0.1 eV on the left and 0.7 eV on the right, and with each site taking the potential at the midpoint of its cell. The placement matters: taking the potential at the entrance or exit edge of each cell changes the 14 percent below to about −7 or +41 percent. It is 2.89 × 10⁻⁵ at 0.25 nm and 2.52 × 10⁻⁵ on a lattice forty times finer, a difference of 14 percent of the finer value. The 11.6 percent covers the exponential factor alone; the factors for entering and leaving the barrier also change with the spacing.

**Beside a real barrier**

The mass, height and gap are roughly those of a thin AlGaN layer in GaN with aluminium content near one half; all material values here are rough. A flat barrier is not what such a layer has on the usual c-plane growth, as noted below. A barrier of 3 nm suits a tunnelling structure, while the AlGaN layer of an ordinary high-electron-mobility transistor is several times thicker. Of the effects sized here, the field moves the result furthest: 2 MV/cm, with the entrance height held fixed, raises the exponential factor tenfold. In c-plane layers of this composition the polarization charge alone, about 0.04 C/m², gives an unscreened field of 4 to 5 MV/cm, a drop over 3 nm larger than the barrier height, and its screening depletes the GaN on one side. The flat barrier and the 2 MV/cm case therefore stand for a nonpolar or compensated layer, not for the usual polar one. The 0.6 eV drop is 0.13 of a barrier gap of 4.6 eV, so the energy gained from it is too small for impact ionization in the barrier.

The other estimates change one thing at a time in the flat barrier, and follow the exponential factor alone.

A mass of 0.25 in place of 0.2 multiplies D by 0.20 and raises the lattice overestimate to 29 percent. A mass 10 percent larger along the tunnelling direction, as an allowance for anisotropy, multiplies D by 0.51 and gives 23 percent. The influence of the valence band works the other way. In a two-band model with gap E_g,

κ² = 2mΔ(1 − Δ/E_g),

which for 4.6 eV multiplies D by 4.9 and, if this κ is used in the same three-point formula, lowers the overestimate to 13 percent. Other discretizations of the two-band equations give other errors.

For the effects of filling and temperature, place the conduction-band edge outside the barrier 1 eV below the barrier top. At 10¹⁹ electrons per cm³ the Fermi energy, taken at zero temperature, is 0.085 eV above the edge, and an electron there moving straight at the barrier has a D larger by 1.8 times. For a nondegenerate gas, D is averaged over the energy ε of motion towards the barrier with weight exp(−ε/k_BT). For small ε, κ falls by κε/(2Δ), so D grows as exp(κdε/Δ). The average is then larger than the band-edge value by the factor

1/(1 − κd k_BT/Δ).

With κd = 6.87 and k_BT = 0.026 eV at 300 K this is 1.22, and the full average is also 1.22. At 450 K the full average is 1.38. The lattice overestimates the averaged factor by 19 and 18 percent at the two temperatures. Passage over the top, taken as certain above the barrier, carries a share of about 4 × 10⁻⁶ of the current in this estimate at 450 K and far less at 300 K. Reflection of electrons just above the top makes the true share smaller still. Traps, alloy fluctuations and rough interfaces are outside the model and have not been sized.

Several of these effects are larger than the lattice error, but they do not make it harmless. Across these cases it ranges from about 12 to 29 percent, so it cancels only in part when two designs are compared on the same grid: the ratio of the factors for masses 0.25 and 0.2 is still wrong by 1.286/1.199, or 7 percent, and the ratio for the two extreme cases by about 15 percent. It can also hide in a fitted parameter. Suppose the mass is adjusted to m′ until the lattice gives the correct D. This requires q = κa, with κ the true decay constant, so 2(cosh κa − 1) = 2m′Δa², and

m′/m = [sinh(κa/2)/(κa/2)]² = (0.29032/0.28639)² = 1.028.

The fitted mass is 2.8 percent too heavy. This is close to the 2.7 percent of the tempting solution, which was a fair estimate of the error in κ² and hence in the mass. The required correction depends on κa, so a mass fitted at one barrier height removes the error only in part at another: the mass fitted at 1 eV leaves −3 percent at 0.8 eV, +4 percent at 1.2 eV and −6 percent at 0.5 eV, where the unfitted error is +7 percent.

The numerical output below lists the values at higher precision.

Calculated quantities

```
Inputs: mass 0.20 m_e, height 1.00 eV, width 3.00 nm
Spacing 0.25 nm, barrier sites 12
Lattice hopping energy: 3.0480 eV
kappa*a (dimensionless): 0.57279
kappa continuum: 2.29115 1/nm = 0.229115 1/angstrom
kappa lattice:   2.26093 1/nm = 0.226093 1/angstrom
Relative error of kappa: -1.319 percent
Exponent 2*kappa*d: continuum 13.7469, lattice 13.5656
Exponential factor: continuum 1.0710e-06, lattice 1.2839e-06
Overestimate of exponential factor: 19.88 percent
Spacing 0.5000 nm: log error 0.65848, leading term 0.75169, overestimate 93.19 percent
Spacing 0.2500 nm: log error 0.18131, leading term 0.18792, overestimate 19.88 percent
Spacing 0.1250 nm: log error 0.04655, leading term 0.04698, overestimate 4.77 percent
Spacing 0.0625 nm: log error 0.01172, leading term 0.01175, overestimate 1.18 percent
Log-error ratio on last halving of spacing: 3.973
Spacing bound for 1 percent: 0.0575 nm; 53 cells give 0.966 percent
Incident kinetic energy for full transmission: 0.10 eV
Full transmission: continuum 1.4162e-06, lattice 1.8219e-06
Prefactor ratios: barrier 1.0820, lead 0.9918
Overestimate of full transmission: 28.65 percent
Barrier of 11 sites: transmission times 3.0971
Barrier of 13 sites: transmission times 0.3229
Rough inputs: barrier gap 4.6 eV, doping 1e+19 1/cm3, field 2.0 MV/cm
Fermi energy above band edge at that doping: 0.0846 eV
Effect, barrier mass 0.25 m_e: factor times 0.197, lattice overestimate 28.56 percent
Effect, mass 10 percent larger along the axis: factor times 0.511, lattice overestimate 23.18 percent
Effect, two-band nonparabolicity: factor times 4.883, lattice overestimate 13.48 percent
Effect, electron at the Fermi energy: factor times 1.812, lattice overestimate 17.26 percent
Potential drop across barrier: 0.60 eV, or 0.130 of the barrier gap
Effect, field: factor times 10.347, lattice overestimate 11.58 percent
Tilted barrier, full transmission: fine 2.5226e-05, coarse 2.8860e-05, semiclassical 2.4520e-05
Effect, 300 K: factor times 1.220, lattice overestimate 18.89 percent
Over-barrier share of the current at 300 K: 1.21e-11
Effect, 450 K: factor times 1.378, lattice overestimate 18.22 percent
Over-barrier share of the current at 450 K: 4.28e-06
```
